CAHN–HILLIARD–COOK STRUCTURE FACTOR

Statement

A binary solid solution of mean composition c₀ is brought at time t = 0 to a temperature T and held there. To linear order in the composition fluctuation u, with thermal noise included, its structure factor obeys

dS/dt = 2R(k) S + 2M k_B T k²,  R(k) = −M k² (f'' + 2κk²).

For R(k) ≠ 0 the solution is

S(k,t) = S_T(k) + [S(k,0) − S_T(k)] exp[2R(k)t],  S_T(k) = k_B T/(f'' + 2κk²).

If f'' < 0, the rate R vanishes at k_c = √(−f''/2κ), and there

S(k_c,t) = S(k_c,0) + 2M k_B T k_c² t.

Below k_c the quantity S_T is negative, while S itself stays positive.

Conventions and premises

The composition c is an atomic fraction and u = c − c₀. The free energy is F = ∫ [f(c) + κ|∇c|²] d³r with κ > 0. There is no factor 1/2 before κ, and f is an energy per volume. The derivative f'' is taken at c₀ and at the holding temperature T. The solid is isotropic and carries no separate elastic energy. The mobility M > 0 is constant and multiplies the gradient of μ = δF/δc in the flux.

In a periodic volume V the Fourier amplitude is u_k = ∫ u exp(−i k·r) d³r, so that u = (1/V) Σ u_k exp(i k·r). The structure factor is S(k,t) = ⟨|u_k|²⟩/V, which has the dimension of a volume. The letter k is a wavenumber in radians per length, k_B is the Boltzmann constant, and k > 0 throughout. Terms beyond first order in u are dropped from the equation of motion.

PROBLEM 1. The amplification rate

Without noise, show that each Fourier amplitude changes as exp(Rt). For f'' < 0 find the limit of growth and the fastest growing wavenumber.

Solution

Answer. R(k) = −M k² (f'' + 2κk²). Growth occurs for 0 < k < k_c. The largest rate is R_m = M f''²/(8κ), at k_m = k_c/√2.

Proof. Expand F to second order in u. The first-order term f'(c₀) ∫ u d³r vanishes, because the total composition is conserved. What remains is

F₂ = (1/2) ∫ [f'' u² + 2κ|∇u|²] d³r.

Its functional derivative is f'' u − 2κ∇²u. The term with κ comes from an integration by parts, whose boundary part vanishes in a periodic volume. The flux is −M∇μ, and conservation gives

∂u/∂t = M∇² (f'' u − 2κ∇²u).

For a Fourier component, ∇² becomes −k². The bracket becomes (f'' + 2κk²) u_k, and the outer Laplacian multiplies it by −k². Hence du_k/dt = R u_k with the stated R.

For f'' < 0 insert f'' = −2κk_c²:

R = 2Mκ k² (k_c² − k²).

This is positive below k_c and negative above it. The factors k² and k_c² − k² have a fixed sum, so their product is largest when they are equal, at k² = k_c²/2. There R_m = Mκk_c⁴/2 = M f''²/(8κ).

PROBLEM 2. The equilibrium spectrum of a stable solution

Let f'' > 0. Find the structure factor in thermal equilibrium at temperature T from the quadratic free energy F₂.

Solution

Answer. S_eq(k) = k_B T/(f'' + 2κk²).

Proof. Write a_k = f'' + 2κk². Parseval's theorem turns F₂ into a sum over all wavevectors:

F₂ = (1/2) (1/V) Σ a_k |u_k|².

Since u is real, the amplitude at −k is the complex conjugate of the amplitude at k. The two terms are equal, and the pair together costs the energy a_k |u_k|²/V.

The pair has two independent real variables, p and q, with u_k = p + iq. Their Boltzmann weight is

exp[−a_k (p² + q²)/(V k_B T)].

Each variable is Gaussian with variance V k_B T/(2a_k). The sum of the two variances is ⟨|u_k|²⟩ = V k_B T/a_k, and division by V gives the answer.

The weight can be normalised if a_k > 0. For a_k ≤ 0 the integral over p and q diverges, so the quadratic free energy then has no equilibrium spectrum.

PROBLEM 3. The strength of the conserved noise

Add to each amplitude a random source ξ_k with zero mean, independent of the initial state, and with

⟨ξ_k(t) ξ_k*(t')⟩ = V B(k) δ(t − t').

Take as a premise that B depends on M, T and k but not on f''. Determine B and the equation of motion of S.

Solution

Answer. B(k) = 2M k_B T k², and therefore dS/dt = 2RS + 2M k_B T k².

Proof. The equation du_k/dt = R u_k + ξ_k has the solution

u_k(t) = u_k(0) exp(Rt) + ∫₀ᵗ exp[R(t − s)] ξ_k(s) ds.

Take the mean square. The cross terms vanish, because the noise has zero mean and is independent of u_k(0). The delta function removes one of the two time integrals in the noise term. After division by V,

S(k,t) = S(k,0) exp(2Rt) + B ∫₀ᵗ exp[2R(t − s)] ds.

Differentiation with respect to t gives dS/dt = 2RS + B.

Now consider a stable solution with the same M and T. Its equilibrium spectrum from Problem 2 must be stationary:

0 = −2M k² (f'' + 2κk²) · k_B T/(f'' + 2κk²) + B.

The bracket cancels and B = 2M k_B T k² remains. This is the fluctuation–dissipation condition. By the premise the same B holds when f'' is negative.

The factor k² expresses conservation. Let j be a random flux whose components obey

⟨j_m(r,t) j_n(r',t')⟩ = 2M k_B T δ_mn δ(r − r') δ(t − t').

The source is ξ = −∇·j, so ξ_k = −i k·j_k. Its mean square contains Σ k_m k_n δ_mn = k² and reproduces B. At k = 0 the source vanishes, and the total composition is unchanged.

PROBLEM 4. The structure factor at all times

Solve the equation of Problem 3 for R ≠ 0. Explain how S can remain positive where S_T is negative.

Solution

Answer. S = S_T + [S(k,0) − S_T] exp(2Rt) with S_T = k_B T/(f'' + 2κk²). The same result, written as a sum of non-negative terms, is

S(k,t) = S(k,0) exp(2Rt) + 2M k_B T k² t G(2Rt),  G(z) = (e^z − 1)/z.

Proof. From the definitions of R and S_T,

2R S_T = −2M k² (f'' + 2κk²) · k_B T/(f'' + 2κk²) = −2M k_B T k².

Hence S_T is the constant solution of the equation. The difference D = S − S_T obeys dD/dt = 2RD, so D grows or decays as exp(2Rt). Setting t = 0 fixes its initial value.

To obtain the second form, collect the terms with S_T. They give −S_T [exp(2Rt) − 1], and −S_T = 2M k_B T k²/(2R). The function G is positive for either sign of z, because numerator and denominator change sign together. Both terms of the second form are therefore non-negative, and the second is positive for t > 0.

The meaning of S_T depends on the side of k_c:

• For k > k_c the rate is negative and S tends to S_T, which is positive. S_T is the spectrum to which these modes relax.

• For k < k_c the rate is positive and S_T is negative. It is then a constant in the solution and not a spectrum. With |S_T| written out,

S = [S(k,0) + |S_T|] exp(2Rt) − |S_T|.

In the exponentially growing part, noise acts as an addition of |S_T| to the initial spectrum. At t = 0 the subtracted term cancels this addition.

PROBLEM 5. The marginal wavenumber

At k = k_c the expression for S_T has a zero denominator. Find S(k_c,t) and show that it joins continuously to the solution on both sides.

Solution

Answer. S(k_c,t) = S(k_c,0) + 2M k_B T k_c² t. The slope can also be written M k_B T |f''|/κ.

Proof. At k_c the rate R is zero, and the equation of motion reduces to dS/dt = 2M k_B T k_c². Its right side is constant, so S rises linearly from its initial value. Inserting k_c² = |f''|/(2κ) gives the second form of the slope.

For continuity use the second form in Problem 4. As z tends to zero, e^z − 1 = z + z²/2 + …, so G tends to 1 from either side. If S(k,0) is continuous, the limit k → k_c is the linear law.

The inequality e^z > 1 + z for z ≠ 0 also orders the noise terms. For k < k_c, where z = 2Rt is positive, G exceeds 1 and the noise contributes more than 2M k_B T k² t. For k > k_c, z is negative, G is below 1, and it contributes less.

Without noise S(k_c,t) would keep its initial value. The linear rise at k_c is thus entirely due to noise.

PROBLEM 6. The rate from readings of S

At one wavenumber, S has the values S₀, S₁ and S₂ at the times 0, Δ and 2Δ, with S₁ ≠ S₀. Recover R. Compare it with the apparent rate R_app = ln[S(k,t)/S(k,0)]/(2t), which follows from the noise-free law, for S(k,0) > 0.

Solution

Answer. R = ln[(S₂ − S₁)/(S₁ − S₀)]/(2Δ), whereas R_app > R for every t > 0.

Proof. For R ≠ 0 put E = exp(2RΔ) and D₀ = S₀ − S_T. Problem 4 gives

S₁ − S₀ = D₀ (E − 1),  S₂ − S₁ = D₀ E (E − 1).

The quotient is E, and its logarithm gives R. At k_c the rise is linear, the two differences are equal, and the formula returns R = 0.

The same readings give S_T when R ≠ 0:

S_T = (S₀S₂ − S₁²)/(S₀ + S₂ − 2S₁).

Here the numerator is S_T D₀ (E − 1)² and the denominator is D₀ (E − 1)².

For the apparent rate, divide the second form in Problem 4 by S(k,0). The quotient S(k,t)/S(k,0) is exp(2Rt) plus a positive noise term. Its logarithm therefore exceeds 2Rt, so that R_app > R.

PROBLEM 7. The wavenumber that does not change after a quench

Before t = 0 the solution is in equilibrium at T₀ > T, where the second derivative of f is f₀'' > 0. The quench to T is instantaneous, makes f'' negative and leaves κ unchanged. Find the wavenumber at which S is constant in time.

Solution

Answer. There is one such wavenumber, and it lies above k_c:

k_x² = (T f₀'' − T₀ f'')/[2κ(T₀ − T)].

S rises above its initial value for k < k_x and falls below it for k > k_x.

Proof. By Problem 2 the initial spectrum is S(k,0) = k_B T₀/(f₀'' + 2κk²). For k ≠ k_c, Problem 4 gives

S(k,t) − S(k,0) = [S(k,0) − S_T] [exp(2Rt) − 1].

For t > 0 this vanishes if S(k,0) = S_T. Cross-multiplication gives T₀ (f'' + 2κk²) = T (f₀'' + 2κk²), which is solved by k = k_x. At k_c itself S rises linearly, so k_c is no further solution.

The distance from k_c follows by subtracting k_c² = −f''/(2κ):

k_x² − k_c² = T (f₀'' − f'')/[2κ(T₀ − T)] > 0.

For the signs, take the three ranges in turn. For k < k_c both brackets are positive, because S_T is negative and R is positive. For k_c < k < k_x both are negative, because S(k,0) < S_T and R < 0. In these two ranges S rises, as it does at k_c. For k > k_x the first bracket is positive and the second negative, so S falls.

The apparent rate of Problem 6 consequently changes sign at k_x and not at k_c.

PROBLEM 8. Mn–Cu at early ageing times

A wiring line is made of a model Mn–Cu alloy, and c is its Mn fraction. Its interior is treated as the periodic volume of the premises. The line is equilibrated at 1100 K, quenched to 700 K and aged for 900 s and 1800 s.

The following parameters are assumed:

• f'' = −5 × 10⁸ J/m³ at the ageing temperature
• f₀'' = 10⁹ J/m³ at the initial temperature
• κ = 2.5 × 10⁻¹⁰ J/m at both temperatures
• M = 2 × 10⁻³⁰ m⁵/(J s) at the ageing temperature

Find S at k_m, k_c and k_x, the position of the maximum of S, and the error made by neglecting noise.

Solution

Answer. After 1800 s the model alloy has S = 0.0863 nm³ at k_m and S = 0.0797 nm³ at k_c. The maximum lies between these two wavenumbers. At k_m the noise-free law gives an apparent rate more than twice the true one.

Wavenumbers and rate. Problem 1 gives k_c = 1.00 nm⁻¹ and k_m = 0.707 nm⁻¹. The fastest growing wavelength is 2π/k_m = 8.89 nm. The largest rate is R_m = 2.50 × 10⁻⁴ s⁻¹. Both ageing times are shorter than 1/(2R_m) = 2000 s, and in this sense they are early. Problem 7 gives k_x = 2.50 nm⁻¹.

Structure factor. The initial spectrum is that of Problem 7. Problem 4 supplies the rows for k_m and k_x, and Problem 5 the row for k_c. All entries are in nm³.

k | S_T | initial S | S at 900 s | S at 1800 s
k_m | −0.0387 | 0.0121 | 0.0410 | 0.0863
k_c | not defined | 0.0101 | 0.0449 | 0.0797
k_x | 0.00368 | 0.00368 | 0.00368 | 0.00368

The first row has a negative S_T and a positive, growing S. The second row rises by equal amounts in equal times. The third row is constant.

Share of the noise. At k_m and 1800 s, the amplified initial fluctuations contribute S(k_m,0) exp(2R_m t) = 0.0299 nm³. The noise contributes the remaining 0.0564 nm³, which is the larger part. At k_c the noise has added 0.0696 nm³ to the initial 0.0101 nm³.

Position of the maximum. With x = k/k_c the terms of the solution are

2Rt = 8R_m t x² (1 − x²),
S_T = −(k_B T/|f''|)/(1 − x²),
S(k,0) = k_B T₀/(f₀'' + |f''| x²).

A numerical search between k_c/2 and k_c finds a maximum of S at k = 0.901 nm⁻¹ after 900 s and at k = 0.839 nm⁻¹ after 1800 s. The corresponding wavelengths are 6.98 nm and 7.49 nm. Both maxima lie above k_m, and the later one is closer to it. Reading the wavelength of the maximum as 2π/k_m would therefore underestimate 2π/k_m at both times.

Error of the noise-free law. The values of S at k_m for t = 0 and t = 1800 s give R_app = 5.45 × 10⁻⁴ s⁻¹. The three-reading formula of Problem 6, with Δ = 900 s, returns 2.50 × 10⁻⁴ s⁻¹, which is R_m.

The same neglect affects the thermodynamic parameter. The apparent rate changes sign at k_x. If k_x is mistaken for k_c and κ is known, the inferred |f''| = 2κk_x² is too large by the factor (k_x/k_c)² = 6.25. These numbers belong to the model alloy, since they rest on its assumed parameters.